# Phonon boundary conductance of aluminium on sapphire: acoustic and diffuse mismatch models: a numerical check

```python
"""T^3 boundary conductance Al/sapphire, AMM and DMM, Hartree atomic units.
Tests: unitarity and reciprocity of the elastic S-matrix, closed forms, an independent
impedance-matrix route from C_ijkl, detailed balance K1=K2, G=(pi^2/15)tau^3 K against
k-space quadrature, DMM against channel counting and random unitaries, SI conversion."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import schur
from scipy.optimize import brentq
from scipy.stats import unitary_group

pc = lambda s: sc.physical_constants[s][0]
a0, t_au, Eh = pc("Bohr radius"), pc("atomic unit of time"), pc("Hartree energy")
v_au, rho_au = a0/t_au, sc.m_e/a0**3
G_unit = sc.k/(a0**2*t_au)                     # W m^-2 K^-1 per a.u.
inp = [("Al", 2700., 6240., 3040.), ("sapphire", 3970., 10890., 6450.)]
rho = [m[1]/rho_au for m in inp]
v = np.array([[m[2], m[3], m[3]] for m in inp])/v_au   # L, SV, SH
mu = [rho[i]*v[i, 1]**2 for i in (0, 1)]
lam = [rho[i]*v[i, 0]**2 - 2*mu[i] for i in (0, 1)]
chan = [(i, j) for i in (0, 1) for j in range(3)]
vch = v.ravel()
Zref = rho[0]*v[0, 0]
pmax = 1/v[1, 1]                               # no open sapphire channel beyond

def field(i, j, p, sgn):
    """Flux-normalised displacement and traction/(i omega Zref) at z=0."""
    c = v[i, j]
    q = sgn*np.sqrt(1/c**2 - p**2 + 0j)
    e = [c*np.array([p, 0, q]), c*np.array([q, 0, -p]), np.array([0, 1, 0j])][j]
    t = np.array([mu[i]*(q*e[0] + p*e[2]), mu[i]*q*e[1],
                  lam[i]*(p*e[0] + q*e[2]) + 2*mu[i]*q*e[2]])/Zref
    return np.concatenate([e, t])/np.sqrt(rho[i]*c**2*abs(q))

def smatrix(p):
    """S[out,in], rows and columns of closed channels set to zero."""
    s = [1, -1]
    M = np.array([s[i]*field(i, j, p, -s[i]) for i, j in chan]).T
    B = np.array([-s[i]*field(i, j, p, s[i]) for i, j in chan]).T
    op = p*vch < 1
    return np.linalg.solve(M, B)*np.outer(op, op), op

def impedance(i, p, phi):
    """Impedance matrix of outgoing waves, from the stiffness tensor."""
    d = np.eye(3)
    C = lam[i]*np.einsum('ij,kl->ijkl', d, d) + mu[i]*(
        np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    pv = p*np.array([np.cos(phi), np.sin(phi), 0])
    T = C[:, 2, :, 2]
    R = np.einsum('iak,a->ik', C[:, :, :, 2], pv)
    Q = np.einsum('iakb,a,b->ik', C, pv, pv) - rho[i]*d
    s0, Ti, sg = 1/v[i, 0], np.linalg.inv(T), (-1 if i == 0 else 1)
    M = np.block([[0*d, d], [-Ti@Q/s0**2, -Ti@(R + R.T)/s0]]).astype(complex)
    _, U, n = schur(M, output='complex', sort=lambda x: sg*(x.real + x.imag) > 0)
    assert n == 3
    A, W = U[:3, :3], U[3:, :3]
    return sg*(R.T@A + s0*T@W)@np.linalg.inv(A)

def T_imp(p, phi=0.7):
    Z1, Z2 = impedance(0, p, phi), impedance(1, p, phi)
    g = np.linalg.inv(Z1 + Z2)
    H1, H2 = (Z1 + Z1.conj().T)/2, (Z2 + Z2.conj().T)/2
    return 4*np.trace(H2@g@H1@g.conj().T).real

def nodes(edges, n):
    """Gauss-Legendre with a sin^2 map (removes square-root endpoints)."""
    x, w = np.polynomial.legendre.leggauss(n)
    t, w = (x + 1)/2, w/2
    for a, b in zip(edges[:-1], edges[1:]):
        yield from zip(a + (b - a)*np.sin(np.pi*t/2)**2,
                       w*(b - a)*np.pi/2*np.sin(np.pi*t))

# pointwise tests
for p in np.array([0.0, 0.2, 0.5, 0.65, 0.9, 0.99, 1.02, 1.3, 2.0])*pmax:
    S, op = smatrix(p)
    So = S[np.ix_(op, op)]
    assert np.allclose(So.conj().T@So, np.eye(op.sum()), atol=1e-10)
    assert np.allclose(abs(So), abs(So.T), atol=1e-10)
    assert abs((abs(S[3:, :3])**2).sum() - T_imp(p)) < 1e-8
    if p < pmax:
        y = [mu[i]*np.sqrt(1/v[i, 1]**2 - p**2) for i in (0, 1)]
        assert abs(abs(S[5, 2])**2 - 4*y[0]*y[1]/sum(y)**2) < 1e-10
Z = np.array([rho[i]*v[i] for i in (0, 1)])
al0 = 4*Z[0]*Z[1]/(Z[0] + Z[1])**2
assert np.allclose(abs(np.diag(smatrix(0.0)[0][3:, :3]))**2, al0, atol=1e-12)

# angular integrals from the definition, Gam[out,in]
Gam = np.zeros((6, 6))
for c in range(6):
    top = np.pi/2 if vch[c]*pmax > 1 - 1e-12 else np.arcsin(vch[c]*pmax)
    s = vch[c]/v[1, 0]
    edges = [0] + ([np.arcsin(s)] if s < 1 - 1e-12 else []) + [top]
    for th, w in nodes(edges, 64):
        Gam[:, c] += w*np.cos(th)*np.sin(th)*abs(smatrix(np.sin(th)/vch[c])[0][:, c])**2
Km = Gam/vch**2
G1, G2 = Gam[3:, :3].sum(0), Gam[:3, 3:].sum(0)
K1, K2 = Km[3:, :3].sum(), Km[:3, 3:].sum()
Kp = [sum(w*p*T_imp(p) for p, w in nodes([0, 1/v[1, 0], pmax], n)) for n in (40, 64)]
assert abs(Kp[0]/Kp[1] - 1) < 1e-6             # quadrature converged
assert abs(K1/K2 - 1) < 1e-6 and abs(K1/Kp[1] - 1) < 1e-6
assert np.allclose(Km[3:, :3], Km[:3, 3:].T, atol=1e-6*K1)

# G from the k-space flux by central difference (error ~ h^2 = 1e-6)
tau1 = sc.k/Eh
def flux(i, Gm, tau):
    return sum(Gm[j]/(4*np.pi**2)*quad(
        lambda k: k**3*v[i, j]**2/np.expm1(v[i, j]*k/tau), 0, 60*tau1/v[i, j],
        epsabs=0, epsrel=1e-11)[0] for j in range(3))
h = 1e-3
for i, Gm in ((0, G1), (1, G2)):
    Gfd = (flux(i, Gm, tau1*(1 + h)) - flux(i, Gm, tau1*(1 - h)))/(2*h*tau1)
    assert abs(Gfd/(np.pi**2/15*tau1**3*K1) - 1) < 1e-5

# DMM: formula against counted channels and random unitaries
S1, S2 = (1/v**2).sum(1)
a1, a2 = S2/(S1 + S2), S1/(S1 + S2)
KD, Krad = S1*S2/(S1 + S2)/2, S2/2
cc = 1500.3*v[0, 1]                            # omega L / 2 pi
def count(R):
    n = np.arange(-int(R), int(R) + 1)
    return (2*np.floor(np.sqrt(R*R - n*n)) + 1).sum()
N1, N2 = [sum(count(cc/c) for c in v[i]) for i in (0, 1)]
wgt = lambda x: x**4/(4*np.sinh(x/2)**2)
I4 = quad(wgt, 0, 80)[0]
g_count = I4/(2*np.pi)*N1*N2/(N1 + N2)/(4*np.pi**2*cc**2)
assert abs(g_count/(np.pi**2/15*KD) - 1) < 1e-3    # lattice-count fluctuation
assert abs(N2/(N1 + N2)/a1 - 1) < 1e-3
Us = unitary_group.rvs(37, size=400, random_state=1)
Trand = (abs(Us[:, 30:, :30])**2).sum((1, 2)).mean()
assert abs(Trand/(30*7/37) - 1) < 1e-2         # about 7 standard errors
assert K1 < Krad and KD < Krad
Kn1, Kn2 = (al0/v[0]**2).sum()/2, (al0/v[1]**2).sum()/2
assert Kn1 > Krad
coef_SI = np.pi**2*sc.k**4/(15*sc.hbar**3)
assert abs(coef_SI*K1/v_au**2/(np.pi**2/15*tau1**3*K1*G_unit) - 1) < 1e-8

print(f"units: v_au={v_au:.6e} m/s, rho_au={rho_au:.5f} kg/m^3")
print(f"units: G_unit={G_unit:.5e} W/m^2/K, tau(1 K)={tau1:.6e} Eh")
print(f"pi^2 kB^4/(15 hbar^3) = {coef_SI:.5e} SI; 4pi^4/15 = {I4:.5f}")
for i, m in enumerate(inp):
    print(f"{m[0]} input: rho={m[1]:.0f} kg/m^3, vL={m[2]:.0f}, vT={m[3]:.0f} m/s")
    print(f"{m[0]} a.u.: rho={rho[i]:.3f}, vL={v[i,0]:.5e}, vT={v[i,1]:.5e}")
    print(f"{m[0]} a.u.: lambda={lam[i]:.5e}, mu={mu[i]:.5e}, ZL={Z[i,0]:.4f}, ZT={Z[i,1]:.4f}")
    print(f"{m[0]} a.u.: 1/vL={1/v[i,0]:.2f}, 1/vT={1/v[i,1]:.2f}")
print(f"normal incidence alpha_L={al0[0]:.4f}, alpha_T={al0[1]:.4f}")
for j, nm in ((0, "L"), (1, "T")):
    ang = np.degrees(np.arcsin(v[0, j]/v[1, :2]))
    print(f"critical angles Al {nm}: to sapphire L {ang[0]:.2f} deg, T {ang[1]:.2f} deg")
for f in (0.0, 0.3, 0.55, 0.8, 0.95):
    print(f"total transmission at p={f*pmax:7.2f} a.u. (p vT2={f}): {T_imp(f*pmax):.4f}")
names = ["L", "SV", "SH"]
for j in range(3):
    print(f"Gamma Al {names[j]}: {G1[j]:.5f} (to L,SV,SH: " +
          ", ".join(f"{x:.5f}" for x in Gam[3:, j]) + ")")
for j in range(3):
    print(f"Gamma sapphire {names[j]}: {G2[j]:.5f} (to L,SV,SH: " +
          ", ".join(f"{x:.5f}" for x in Gam[:3, 3 + j]) + ")")
print("Gamma/v^2 Al L,SV,SH (a.u.): " + ", ".join(f"{x:.1f}" for x in G1/v[0]**2))
print("Gamma/v^2 sapphire L,SV,SH (a.u.): " + ", ".join(f"{x:.1f}" for x in G2/v[1]**2))
print(f"AMM K1={K1:.2f}, K2={K2:.2f}, K(p-integral)={Kp[1]:.2f} a.u.")
print(f"AMM mean alpha 2K/S: Al side {2*K1/S1:.4f}, sapphire side {2*K1/S2:.4f}")
print(f"naive K1={Kn1:.1f}, K2={Kn2:.1f} a.u., ratio {Kn1/Kn2:.3f}, K1/K_rad={Kn1/Krad:.3f}")
print(f"S1={S1:.1f}, S2={S2:.1f} a.u., S1/S2={S1/S2:.4f}")
print(f"DMM alpha_1->2={a1:.4f}, alpha_2->1={a2:.4f}")
print(f"counted channels N1={N1:.0f}, N2={N2:.0f}, N2/(N1+N2)={N2/(N1+N2):.4f}")
print(f"random unitary 30+7 channels: <T>={Trand:.3f}, formula {210/37:.3f}")
for nm, K in (("AMM", K1), ("DMM", KD), ("radiation limit", Krad)):
    g = np.pi**2/15*K
    gs = g*tau1**3*G_unit
    print(f"{nm}: K={K:.1f}, G/tau^3={g:.1f} a.u., G(1 K)={g*tau1**3:.4e} a.u.")
    print(f"{nm}: G(10 K)={g*tau1**3*1e3:.4e} a.u. = {gs*1e3:.4e} W/m^2/K")
    print(f"{nm}: G/T^3={gs:.1f} W/m^2/K^4, R T^3={1e4/gs:.2f} cm^2 K^4/W")
print(f"G_AMM/G_DMM = {K1/KD:.4f}")
xp = brentq(lambda x: x/np.tanh(x/2) - 4, 1, 10)
assert wgt(xp) > max(wgt(xp - 1e-3), wgt(xp + 1e-3))
lam1 = 2*np.pi*v[0, 1]/(xp*tau1)
print(f"peak x={xp:.3f}; Al T wavelength at 1 K: {lam1:.0f} bohr = {lam1*a0*1e9:.1f} nm")
nAl = rho[0]/(26.98*sc.atomic_mass/sc.m_e)
kD = (6*np.pi**2*nAl)**(1/3)
wc = v[0, 1]*kD
print(f"Al M=26.98 u (input): n={nAl:.5f} bohr^-3, kD={kD:.4f} bohr^-1")
print(f"cutoff vT kD={wc:.4e} Eh = {wc/tau1:.0f} K")
for T in (10, 30, 50):
    x = wc/(T*tau1)
    print(f"weight above cutoff at {T} K: {quad(wgt, x, x + 60, epsabs=0)[0]/I4:.2e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
units: v_au=2.187691e+06 m/s, rho_au=6.14732 kg/m^3
units: G_unit=2.03829e+14 W/m^2/K, tau(1 K)=3.166812e-06 Eh
pi^2 kB^4/(15 hbar^3) = 2.03851e+10 SI; 4pi^4/15 = 25.97576
Al input: rho=2700 kg/m^3, vL=6240, vT=3040 m/s
Al a.u.: rho=439.216, vL=2.85232e-03, vT=1.38959e-03
Al a.u.: lambda=1.87712e-03, mu=8.48112e-04, ZL=1.2528, ZT=0.6103
Al a.u.: 1/vL=350.59, 1/vT=719.64
sapphire input: rho=3970 kg/m^3, vL=10890, vT=6450 m/s
sapphire a.u.: rho=645.810, vL=4.97785e-03, vT=2.94831e-03
sapphire a.u.: lambda=4.77505e-03, mu=5.61374e-03, ZL=3.2147, ZT=1.9041
sapphire a.u.: 1/vL=200.89, 1/vT=339.18
normal incidence alpha_L=0.8071, alpha_T=0.7353
critical angles Al L: to sapphire L 34.96 deg, T 75.34 deg
critical angles Al T: to sapphire L 16.21 deg, T 28.12 deg
total transmission at p=   0.00 a.u. (p vT2=0.0): 2.2777
total transmission at p= 101.75 a.u. (p vT2=0.3): 2.3294
total transmission at p= 186.55 a.u. (p vT2=0.55): 2.5413
total transmission at p= 271.34 a.u. (p vT2=0.8): 1.7162
total transmission at p= 322.22 a.u. (p vT2=0.95): 1.7223
Gamma Al L: 0.23373 (to L,SV,SH: 0.11624, 0.11750, 0.00000)
Gamma Al SV: 0.06537 (to L,SV,SH: 0.00457, 0.06079, 0.00000)
Gamma Al SH: 0.09427 (to L,SV,SH: 0.00000, 0.00000, 0.09427)
Gamma sapphire L: 0.41272 (to L,SV,SH: 0.35402, 0.05870, 0.00000)
Gamma sapphire SV: 0.39920 (to L,SV,SH: 0.12554, 0.27366, 0.00000)
Gamma sapphire SH: 0.42437 (to L,SV,SH: 0.00000, 0.00000, 0.42437)
Gamma/v^2 Al L,SV,SH (a.u.): 28729.2, 33851.6, 48820.0
Gamma/v^2 sapphire L,SV,SH (a.u.): 16656.1, 45924.7, 48820.0
AMM K1=111400.79, K2=111400.79, K(p-integral)=111400.79 a.u.
AMM mean alpha 2K/S: Al side 0.1923, sapphire side 0.8239
naive K1=430377.8, K2=100871.9 a.u., ratio 4.267, K1/K_rad=3.183
S1=1158664.3, S2=270438.8 a.u., S1/S2=4.2844
DMM alpha_1->2=0.1892, alpha_2->1=0.8108
counted channels N1=15821227, N2=3692787, N2/(N1+N2)=0.1892
random unitary 30+7 channels: <T>=5.667, formula 5.676
AMM: K=111400.8, G/tau^3=73298.8 a.u., G(1 K)=2.3279e-12 a.u.
AMM: G(10 K)=2.3279e-09 a.u. = 4.7449e+05 W/m^2/K
AMM: G/T^3=474.5 W/m^2/K^4, R T^3=21.08 cm^2 K^4/W
DMM: K=109630.9, G/tau^3=72134.2 a.u., G(1 K)=2.2909e-12 a.u.
DMM: G(10 K)=2.2909e-09 a.u. = 4.6695e+05 W/m^2/K
DMM: G/T^3=467.0 W/m^2/K^4, R T^3=21.42 cm^2 K^4/W
radiation limit: K=135219.4, G/tau^3=88970.8 a.u., G(1 K)=2.8256e-12 a.u.
radiation limit: G(10 K)=2.8256e-09 a.u. = 5.7594e+05 W/m^2/K
radiation limit: G/T^3=575.9 W/m^2/K^4, R T^3=17.36 cm^2 K^4/W
G_AMM/G_DMM = 1.0161
peak x=3.830; Al T wavelength at 1 K: 720 bohr = 38.1 nm
Al M=26.98 u (input): n=0.00893 bohr^-3, kD=0.8087 bohr^-1
cutoff vT kD=1.1237e-03 Eh = 355 K
weight above cutoff at 10 K: 2.66e-11
weight above cutoff at 30 K: 7.91e-03
weight above cutoff at 50 K: 1.52e-01
ALL CHECKS PASSED
```
